\section*{Correlated base and collector noise of a diffusive transistor}

I want the spectra of the base and collector noise currents of an intrinsic pnp transistor, written in terms of its small-signal admittances. I first keep the collector bias arbitrary, then specialise to forward-active bias, compare with a pure-delay model, and evaluate both at the alpha cutoff frequency of a model germanium alloy transistor.

\subsection*{Premises and conventions}

The neutral base is n-type, uniformly doped, field-free and one-dimensional, with fixed width $W$ and area $A$. Holes are in low injection, with diffusion coefficient $D$, lifetime $\tau$ and equilibrium density $p_0$. The emitter edge is $x=0$, the collector edge $x=W$. Electron injection into emitter and collector, series resistances, depletion capacitances and transit times through the depletion layers are left out. The edge densities follow the junction voltages without delay:
\begin{equation}
p(0)=p_0e^{qV_{EB}/kT},\qquad p(W)=p_0e^{qV_{CB}/kT}.
\label{bc}
\end{equation}

Time dependence is $e^{j\omega t}$. Spectral densities are one-sided, and $S_{ab^*}$ is the spectrum of $i_ai_b^*$. A Poisson sequence of events with mean rate $\lambda$ has a rate spectrum $2\lambda$. The dc currents $I_E$ (into the emitter), $I_C$ and $I_B$ (out of collector and base) satisfy $I_E=I_B+I_C$. Quasi-neutrality makes the same balance hold for the fluctuations.

\subsection*{The microscopic sources}

I divide the base into cells of length $\ell$. Each hole hops to either neighbouring cell at rate $\Gamma$. I treat hops, recombinations and generations as independent Poisson events at their local mean rates. With $n_k=pA\ell$ holes in cell $k$, the mean net hop rate to the right is
\begin{equation}
\Gamma(n_k-n_{k+1})\to-\Gamma\ell^2A\,p',
\end{equation}
so $D=\Gamma\ell^2$. Hops in the two directions add in the noise. The spectrum of the net hop rate is therefore $2\Gamma(n_k+n_{k+1})\to4DpA/\ell$. I divide by $A^2$ to obtain the spectrum of the flux density, and replace $\delta_{kk'}/\ell$ by $\delta(x-x')$ as $\ell\to0$ at fixed $D$:
\begin{equation}
S_{\xi\xi^*}(x,x')=\frac{4Dp(x)}{A}\,\delta(x-x').
\label{xi}
\end{equation}
Recombination occurs at rate $p/\tau$ per volume and generation at rate $p_0/\tau$. Their fluctuations add in the same way, and the source $\gamma$ of holes per volume and time has
\begin{equation}
S_{\gamma\gamma^*}(x,x')=\frac{2[p(x)+p_0]}{A\tau}\,\delta(x-x').
\label{gam}
\end{equation}
The sources $\xi$ and $\gamma$ are uncorrelated because they belong to different events.

\subsection*{From the sources to the contacts}

The fluctuating flux is $\delta j=-D\,\delta p'+\xi$, and continuity gives
\begin{equation}
D\,\delta p''-\left(j\omega+\frac1\tau\right)\delta p=\xi'-\gamma .
\label{lang}
\end{equation}
For short-circuit noise currents the junction voltages do not fluctuate, so $\delta p(0)=\delta p(W)=0$.

I introduce two functions $u_e$ and $u_c$ that satisfy
\begin{equation}
Du''=\left(j\omega+\frac1\tau\right)u,
\label{u}
\end{equation}
with $u_e(0)=1$, $u_e(W)=0$ and $u_c(0)=0$, $u_c(W)=1$. I multiply \eqref{lang} by $u_a$, where $a$ is $e$ or $c$, and integrate over the base. Two partial integrations on the left leave $D[u_a\delta p']_0^W$, because $\delta p$ vanishes at both edges. One partial integration on the right gives
\begin{equation}
D[u_a\delta p']_0^W=[u_a\xi]_0^W-\int_0^W(u_a'\xi+u_a\gamma)\,dx .
\end{equation}
Collecting the edge terms, I find
\begin{equation}
[u_a\,\delta j]_0^W=\int_0^W(u_a'\xi+u_a\gamma)\,dx .
\end{equation}
The left side is $\delta j(W)$ for $a=c$ and $-\delta j(0)$ for $a=e$. In both cases it is the flux leaving the base through contact $a$. The outward noise current is thus
\begin{equation}
o_a=qA\int_0^W(u_a'\xi+u_a\gamma)\,dx .
\label{out}
\end{equation}

With \eqref{xi} and \eqref{gam}, the spectra of these currents are
\begin{equation}
S_{ab^*}=2q^2A\int_0^W\left[2Dp\,u_a'u_b'^*+\frac{p+p_0}{\tau}\,u_au_b^*\right]dx .
\label{int}
\end{equation}

\subsection*{The integral collapses to edge terms}

Let $g=u_au_b^*$. Differentiating twice and using \eqref{u} and its conjugate, I see the terms in $j\omega$ cancel:
\begin{equation}
Dg''=\frac2\tau g+2Du_a'u_b'^* .
\end{equation}
I use this to eliminate the product of derivatives from \eqref{int}. The integrand becomes
\begin{equation}
pDg''-\frac{2p}{\tau}g+\frac{p+p_0}{\tau}g
=pDg''-\frac{p-p_0}{\tau}g .
\end{equation}
The steady state obeys $Dp''=(p-p_0)/\tau$. The integrand is therefore $D(pg''-p''g)=D(pg'-p'g)'$, and
\begin{equation}
S_{ab^*}=2q^2AD\,[pg'-p'g]_0^W .
\label{edge}
\end{equation}

Next I need the admittances. A small voltage $v_b$ across junction $b$ changes the density at that edge by $p_bqv_b/kT$, by \eqref{bc}; here $p_e=p(0)$ and $p_c=p(W)$. The response is $\delta p=(p_bqv_b/kT)\,u_b(x)$. Let $Y_{ab}$ be the current into the base at contact $a$ per voltage $v_b$, and let $n_e=-1$, $n_c=+1$ be the outward directions. Then
\begin{equation}
kT\,Y_{ab}=q^2AD\,p_b\,n_a\,u_b'(a),
\label{Y}
\end{equation}
where $u_b'(a)$ is taken at the edge of contact $a$.

The Wronskian $u_eu_c'-u_cu_e'$ is constant, since both functions obey \eqref{u}. Equating its values at the two edges gives $u_c'(0)=-u_e'(W)$, so
\begin{equation}
n_a u_b'(a)=n_b u_a'(b).
\label{rec}
\end{equation}
Because each $u$ is one at its own edge and zero at the other, the first part of \eqref{edge} is
\begin{equation}
[pg']_0^W=p_bn_bu_a'(b)+p_an_au_b'^*(a).
\end{equation}
By \eqref{rec} and \eqref{Y}, these terms equal $kT\,Y_{ab}/(q^2AD)$ and $kT\,Y_{ba}^*/(q^2AD)$. The second part, $-[p'g]_0^W$, survives for $a=b$ and is the outward dc flux at that contact divided by $D$. With $I_a^{\rm in}$ the dc current into the base at contact $a$,
\begin{equation}
S_{ab^*}=2kT(Y_{ab}+Y_{ba}^*)-2qI_a^{\rm in}\delta_{ab}.
\label{cb}
\end{equation}
Here $I_e^{\rm in}=I_E$ and $I_c^{\rm in}=-I_C$. At equilibrium the dc currents vanish, and the diagonal elements reduce to the Nyquist form $4kT\,{\rm Re}\,Y_{aa}$.

\subsection*{Change to common emitter}

For the pnp device I take $v_1=v_{EB}$ and $v_2=v_{EC}$ as port voltages, and count $i_b$ and $i_c$ outward. Relative to the npn convention all voltages and currents change sign together, so the admittances keep their meaning. The junction voltages are $v_e=v_1$ and $v_c=v_1-v_2$. The currents are $i_c=-(Y_{ce}v_e+Y_{cc}v_c)$ and $i_b=(Y_{ee}+Y_{ce})v_e+(Y_{ec}+Y_{cc})v_c$. Reading off coefficients,
\begin{align}
y_{11}&=Y_{ee}+Y_{ec}+Y_{ce}+Y_{cc}, & y_{12}&=-(Y_{ec}+Y_{cc}),\nonumber\\
y_{21}&=-(Y_{ce}+Y_{cc}), & y_{22}&=Y_{cc}.
\label{ce}
\end{align}

For the noise, $i_c=o_c$ and $i_b=-(o_e+o_c)$. The base spectrum is the sum of all four elements of \eqref{cb}, and the correlation is $S_{i_ci_b^*}=-(S_{ce^*}+S_{cc^*})$. Inserting \eqref{ce} gives the van Vliet relations
\begin{align}
S_{i_b}&=4kT\,{\rm Re}\,y_{11}-2qI_B,\nonumber\\
S_{i_c}&=4kT\,{\rm Re}\,y_{22}+2qI_C,\nonumber\\
S_{i_ci_b^*}&=2kT(y_{21}+y_{12}^*)-2qI_C .
\label{vv}
\end{align}

In forward-active bias I set $p(W)=0$ and drop $p_0$ against $p(0)$. By \eqref{Y}, $Y_{ec}=Y_{cc}=0$, hence $y_{12}=y_{22}=0$. The collector current is then proportional to $p(0)$, so $g_m=y_{21}(0)=qI_C/kT$. The last two relations become
\begin{equation}
S_{i_c}=2qI_C,\qquad
S_{i_ci_b^*}=2kT(y_{21}+y_{12}^*-g_m),
\label{fa}
\end{equation}
where the vanishing $y_{12}$ is written to keep the general form visible.

\subsection*{Admittances of the uniform base}

With
\begin{equation}
\varphi^2=\frac{W^2}{D}\left(j\omega+\frac1\tau\right),\qquad
\varphi_0=\frac{W}{\sqrt{D\tau}},
\end{equation}
the solution for the emitter is $u_e=\sinh[\varphi(1-x/W)]/\sinh\varphi$. Its slopes at the edges, inserted in \eqref{Y} and \eqref{ce}, give
\begin{equation}
y_{21}=G\frac{\varphi}{\sinh\varphi},\qquad
y_{11}=G\varphi\tanh\frac{\varphi}{2},\qquad
G=\frac{q^2ADp(0)}{kTW}.
\label{yy}
\end{equation}
For $y_{11}$ I used $(\cosh\varphi-1)/\sinh\varphi=\tanh(\varphi/2)$. At zero frequency $y_{21}=g_m$, so $G=g_m\sinh\varphi_0/\varphi_0$. The dc base current also scales with $p(0)$, which means $qI_B/kT=y_{11}(0)$ and
\begin{equation}
\frac{I_B}{I_C}=\sinh\varphi_0\tanh\frac{\varphi_0}{2}=\cosh\varphi_0-1 .
\label{ib}
\end{equation}
The base spectrum at zero frequency is then $4qI_B-2qI_B=2qI_B$.

The common-base current gain is
\begin{equation}
\alpha=\frac{y_{21}}{y_{11}+y_{21}}=\frac1{\cosh\varphi}.
\end{equation}
I define $f_\alpha$ by $|\alpha(f_\alpha)|=\alpha(0)/\sqrt2$, that is,
\begin{equation}
|\cosh\varphi|^2=2\cosh^2\varphi_0 .
\label{falpha}
\end{equation}

\subsection*{The transport form and what it assumes}

Now I replace diffusion by a different premise. Holes that reach the collector are injected as a Poisson sequence $s(t)$ of mean current $I_C$, and each arrives after the same delay $\tau_d$. Holes that recombine enter as an independent Poisson sequence $b(t)$ of mean current $I_B$. Then $i_c(t)=s(t-\tau_d)$ and $i_b(t)=b(t)+s(t)-s(t-\tau_d)$. In the frequency domain,
\begin{equation}
i_c=s\,e^{-j\omega\tau_d},\qquad i_b=b+s\,(1-e^{-j\omega\tau_d}).
\end{equation}
The spectra of $s$ and $b$ are $2qI_C$ and $2qI_B$, so
\begin{align}
S_{i_b}&=2qI_B+2qI_C\,|1-e^{j\omega\tau_d}|^2,\nonumber\\
S_{i_ci_b^*}&=2qI_C\,(e^{-j\omega\tau_d}-1),
\label{tr}
\end{align}
with $S_{i_c}=2qI_C$.

If both injection rates are proportional to $e^{qV_{EB}/kT}$, this model has $y_{21}=g_me^{-j\omega\tau_d}$, $y_{12}=0$ and $y_{11}=qI_B/kT+g_m(1-e^{-j\omega\tau_d})$. Inserting these into the base relation of \eqref{vv} and the correlation in \eqref{fa} returns \eqref{tr}. The delay model therefore obeys the van Vliet relations with its own admittances, which differ from those in \eqref{yy}.

To compare the two, I choose $\tau_d$ so that the phase of $y_{21}$ has the same slope at zero frequency. From the logarithmic derivative of $\varphi/\sinh\varphi$ with respect to $\varphi^2$,
\begin{equation}
\tau_d=\frac{W^2}{2D}\,\frac{\varphi_0\coth\varphi_0-1}{\varphi_0^2}.
\label{td}
\end{equation}
The correlations then agree to first order in $\omega$: both start as $-2jqI_C\omega\tau_d$.

The base spectra do not agree. I let $\varphi_0\to0$, which removes recombination, and write $\Omega=\omega W^2/D$, so $\varphi^2=j\Omega$. The expansion
\begin{equation}
\varphi\tanh\frac\varphi2=\frac{\varphi^2}{2}-\frac{\varphi^4}{24}+\cdots
\end{equation}
has real part $\Omega^2/24$ to second order in $\Omega$. Diffusion therefore gives $S_{i_b}\simeq2qI_C\,\Omega^2/12$. In the same limit $\tau_d=W^2/(6D)$, and the delay model gives $2qI_C\,\Omega^2/36$. The leading base noise of the diffusive base is three times as large, although the phase slopes of $y_{21}$ are equal.

\subsection*{Illustration: a germanium alloy transistor at $f_\alpha$}

I model the device as the uniform base above, at $T=300$~K and $I_C=1$~mA. The assumed model parameters are $W=20$~$\mu$m, $D=45$~cm$^2$/s and $\tau=5$~$\mu$s. The numbers below belong to this model.

From these, $\varphi_0=0.133$, and \eqref{ib} gives $I_B=8.90$~$\mu$A. Solving \eqref{falpha} gives $\omega_\alpha W^2/D=2.45$ and $f_\alpha=4.39$~MHz. The matched delay from \eqref{td} is $\tau_d=14.8$~ns.

At $f_\alpha$ the normalised admittances are
\begin{align}
{\rm Re}\,(y_{11}/g_m)&=0.244,\nonumber\\
{\rm Re}\,(y_{21}/g_m)&=0.891,\nonumber\\
{\rm Im}\,(y_{21}/g_m)&=-0.380.
\end{align}
The collector spectrum is $S_{i_c}=320$~pA$^2$/Hz, and the diffusive base spectrum is $S_{i_b}=154$~pA$^2$/Hz. With the correlation coefficient $c=S_{i_ci_b^*}/\sqrt{S_{i_c}S_{i_b}}$, the two models compare as follows.

\begin{center}
\begin{tabular}{lcc}
Quantity at $f_\alpha$ & diffusion & pure delay\\
\hline
$S_{i_b}/(2qI_C)$ & 0.479 & 0.173\\
${\rm Re}\,S_{i_ci_b^*}/(2qI_C)$ & −0.109 & −0.0820\\
${\rm Im}\,S_{i_ci_b^*}/(2qI_C)$ & −0.380 & −0.397\\
$|c|$ & 0.570 & 0.974
\end{tabular}
\end{center}

In this model the base noise at $f_\alpha$ is more than ten times its low-frequency value $2qI_B$. It is also more than twice the pure-delay result, and its correlation with the collector noise is weaker than the delay model gives.